# The half-power limit of a thin conducting sheet in vacuum

The design of a thin-film absorber calls for a thickness, and its simulation for a decision on whether the film needs a mesh. The thickness follows from the sheet resistance \(R_s=1/(\sigma d)\), where \(\sigma\) is the conductivity and \(d\) the thickness. The need for a mesh depends on how thin the film is against the wavelength, both outside and inside it. For a free-standing thin film of real conductivity, lit at normal incidence from one side, the thickness to choose is the one that gives \(R_s=Z_0/2\approx188\ \Omega\), where \(Z_0=\mu_0c\) is the vacuum impedance. The film then absorbs half the power, and no other thin film under these conditions absorbs more, up to corrections of second order in the ratio of thickness to wavelength. If it is thin enough, the mesh can be replaced by a jump condition on the magnetic field.

## Assumptions and the sheet condition

The film is flat, non-magnetic, uniform over a lateral extent much larger than the wavelength, and has vacuum on both sides. Its response is linear, local and isotropic in the plane. Fields vary as \(e^{-i\omega t}\), and \(k_0=\omega/c\). Codes that use \(e^{+j\omega t}\) need the complex conjugate of every admittance below.

Let the wave travel along \(+z\) with \(E\) along \(x\) and \(H\) along \(y\). With lattice permittivity \(\varepsilon_L\), Maxwell's equations in the film, \(0<z<d\), are

\[
\frac{dE}{dz}=i\omega\mu_0H,\qquad
\frac{dH}{dz}=-(\sigma-i\omega\varepsilon_0\varepsilon_L)E .
\]

We want an equivalent sheet of zero thickness at \(z=0\). To find it, the field behind the film is continued back from \(z=d\) to \(z=0\) as if through vacuum, where \(dH/dz=i\omega\varepsilon_0E\). If \(E\) is nearly uniform across the film, the total jump in \(H\) is

\[
\Delta H=-(\sigma-i\omega\varepsilon_0\varepsilon_L)Ed-i\omega\varepsilon_0Ed
=-\left[\sigma-i\omega\varepsilon_0(\varepsilon_L-1)\right]Ed .
\]

The first term is the change across the film and the second comes from the continuation. Since \(Z_0\omega\varepsilon_0=k_0\), this reads

\[
\Delta H=-\frac{y}{Z_0}E,\qquad
y=Z_0\sigma d-i(\varepsilon_L-1)k_0d .
\]

The same continuation applied to \(E\) leaves a jump \(i\omega\mu_0\int_0^d[H(z)-H(d)]\,dz\). As \(H\) changes by about \(|y||E|/Z_0\) within the film, this jump is of order \(k_0d\,|y|\,|E|\) and is dropped. The conditions are therefore \(k_0d\ll1\) and \(|n|k_0d\ll1\), where \(n^2=\varepsilon_L+i\sigma/(\varepsilon_0\omega)\) is the squared complex index.

## Amplitudes and absorbed power

Let the incident electric amplitude be 1, the reflected one \(r\) and the transmitted one \(t\). A forward wave has \(H=E/Z_0\) and a backward wave \(H=-E/Z_0\). Continuity of \(E\) and the jump in \(H\) give

\[
1+r=t,\qquad t-(1-r)=-yt\;\Rightarrow\;1-r=(1+y)t .
\]

Adding the two equations gives \(2=(2+y)t\), and \(r=t-1\) then follows:

\[
t=\frac{2}{2+y},\qquad r=-\frac{y}{2+y}.
\]

The absorbed fraction is what is neither reflected nor transmitted:

\[
A=1-|r|^2-|t|^2=\frac{|2+y|^2-|y|^2-4}{|2+y|^2}
=\frac{4\,\mathrm{Re}\,y}{|2+y|^2},
\]

because \(|2+y|^2=4+4\,\mathrm{Re}\,y+|y|^2\). The Joule heat per area, \(\tfrac12\mathrm{Re}(y)|t|^2/Z_0\), divided by the incident flux \(\tfrac12/Z_0\), gives \(\mathrm{Re}(y)|t|^2\), the same result.

## The bound

Subtract \(A\) from one half over a common denominator:

\[
\frac12-A=\frac{4+4\,\mathrm{Re}\,y+|y|^2-8\,\mathrm{Re}\,y}{2|2+y|^2}
=\frac{|y-2|^2}{2|2+y|^2}\ge0 .
\]

A passive sheet has \(\mathrm{Re}\,y\ge0\), so the denominator cannot vanish. Equality requires \(y=2\), which is a real sheet impedance \(Z_0/2=188.37\ \Omega\). There \(r=-\tfrac12\) and \(t=\tfrac12\), so a quarter of the power is reflected and a quarter transmitted. A reactive part of \(y\) can only lower the absorption below one half.

The origin of the half is a symmetry. Send unit waves onto the sheet from both sides, either in phase (\(+\)) or in antiphase (\(-\)). Each outgoing wave has magnitude \(|r\pm t|\), so the absorbed fraction of the total incident power is \(A_\pm=1-|r\pm t|^2\). The cross terms cancel in the average:

\[
\tfrac12(A_++A_-)=1-|r|^2-|t|^2=A .
\]

In antiphase the electric field vanishes at the sheet. No current flows, and indeed \(r-t=-1\) gives \(A_-=0\). Hence \(A=A_+/2\le\tfrac12\). At \(y=2\) we have \(r+t=0\), so the in-phase pair is wholly absorbed. Coherent light from both sides is therefore outside the half-power limit.

So is a thick layer, since the antiphase field is then non-zero over most of its volume. A layer five wavelengths thick with permittivity \(1+0.2i\) absorbs 0.9956 of a one-sided wave: its index is close to 1, so it reflects little, and it is long enough to transmit little.

## How precisely the resistance must be met

For a real sheet resistance write \(u=\ln(2R_s/Z_0)\), so that \(y=Z_0/R_s=2e^{-u}\). Then

\[
A=\frac{8e^{-u}}{4(1+e^{-u})^2}
=\frac{2}{(e^{u/2}+e^{-u/2})^2}
=\frac12\,\mathrm{sech}^2\frac u2 .
\]

For small \(u\), \(A\approx\tfrac12(1-u^2/4)\): an error in \(R_s\) enters at second order. The expression is even in \(u\), so a resistance too high by some factor costs as much absorption as one too low by that factor. The two cases differ in where the rest goes. From \(r=-1/(1+e^{u})\) and \(t=1/(1+e^{-u})\), a low resistance favours reflection and a high one transmission.

The tolerance for \(A\ge0.45\) follows from \(\cosh^2(u/2)\le0.5/0.45\), which allows \(R_s\) from 97.9 to 362.6 Ω, almost a factor of two either way. Far outside this range, \(A\to4R_s/Z_0\) for a good mirror and \(A\to Z_0/R_s\) for a nearly transparent film.

## When a film counts as thin

The skin depth of an ohmic conductor with \(\sigma\gg\varepsilon_0\varepsilon_L\omega\) is \(\delta=\sqrt{2/(\omega\mu_0\sigma)}\). With \(\omega\mu_0=k_0Z_0\),

\[
\left(\frac d\delta\right)^2=\frac{\omega\mu_0\sigma d^2}{2}
=\frac12(Z_0\sigma d)(k_0d).
\]

At the best resistance \(Z_0\sigma d=2\), so \(d/\delta=\sqrt{k_0d}\). A matched film with \(k_0d\ll1\) is thus thin against the skin depth too, though by a smaller margin.

The error of the sheet formula follows from the full slab. Put \(h=Z_0H\), \(q=k_0d\) and \(\beta=nq\). The film equations become \(dE/dz=ik_0h\) and \(dh/dz=ik_0n^2E\). At the back face \(E=h=t'\), the transmitted amplitude there. Integrating back to the front face gives

\[
1+r=t'\left(\cos\beta-\frac in\sin\beta\right),\qquad
1-r=t'(\cos\beta-in\sin\beta).
\]

Define \(g=Z_0\sigma d\), \(s=iq\) and \(S=\sin\beta/\beta\). Since \(n^2=\varepsilon_L+ig/q\), we have \(sn^2=\varepsilon_Ls-g\). Therefore \(-in\sin\beta=-sn^2S=(g-\varepsilon_Ls)S\) and \(-(i/n)\sin\beta=-sS\). The sum and the difference of the two equations give

\[
t'=\frac2D,\qquad r=\frac{S[(\varepsilon_L-1)s-g]}{D},\qquad
D=2\cos\beta+S[g-(1+\varepsilon_L)s].
\]

Both \(\cos\beta\) and \(S\) are power series in \(\beta^2=-s(sn^2)=gs-\varepsilon_Ls^2\). If \(\sigma\) and \(\varepsilon_L\) are real, the numerators and \(D\) are series in \(s\) with real coefficients. For such a series \(F\), \(|F(iq)|^2=F(iq)F(-iq)\), which is even in \(q\). The slab's \(A\) is therefore even in \(k_0d\) at fixed \(g\), and so is the sheet value \(4g/[(2+g)^2+(\varepsilon_L-1)^2(k_0d)^2]\). Their difference has no term linear in \(k_0d\) and is at most of order \((k_0d)^2\). In a test with \(g=2\) and \(\varepsilon_L=10\), halving \(k_0d\) from 0.01 to 0.005 reduced the shortfall of the slab's \(A\) from its zero-thickness limit \(\tfrac12\) by a factor 3.998, against 4 expected for a quadratic term. Most of this shortfall, \(2.53(k_0d)^2\) of \(2.75(k_0d)^2\), is the lattice term already present in the sheet value, and the difference between slab and sheet is about \(-0.22(k_0d)^2\). Expanding the slab result at \(g=2\) gives \(A\approx\tfrac12+(k_0d)^2\left[\tfrac16-(\varepsilon_L-\tfrac13)^2/32\right]\). For \(\varepsilon_L\) below about 2.6 a film of finite thickness therefore slightly exceeds one half, by \(0.15(k_0d)^2\) at \(\varepsilon_L=1\). The argument does not cover complex \(\sigma\) or a lossy lattice.

## Carrier inertia, a support, and oblique light

**Inertia.** In the Drude model with scattering time \(\tau\), the conductivity is \(\sigma/(1-i\omega\tau)\), where \(\sigma\) is now the dc value. Neglecting lattice polarization, \(y=g/(1-iw)\) with \(w=\omega\tau\) and \(g=Z_0/R_s\). Then \(\mathrm{Re}\,y=g/(1+w^2)\) and \(|2+y|^2=[(2+g)^2+4w^2]/(1+w^2)\), so

\[
A=\frac{4g}{(2+g)^2+4w^2}=\frac{4}{4+g+4(1+w^2)/g}.
\]

The sum of the last two terms in the denominator is smallest when they are equal, at \(g=2\sqrt{1+w^2}\). Hence

\[
A_{\max}=\frac1{1+\sqrt{1+w^2}},\qquad R_s=\frac{Z_0}{2\sqrt{1+w^2}} .
\]

At \(\omega\tau=1\) the best value is 0.4142, and it needs a lower dc resistance than 188 Ω.

**Support.** Let the film lie on a half-space of real index \(n_s\), lit from the vacuum side. Behind the film \(H=n_sE/Z_0\), so \(1-r=(n_s+g)t\) for real \(y=g\), and \(t=2/(1+n_s+g)\). The Joule heat gives

\[
A=\frac{4g}{(1+n_s+g)^2}\le\frac1{1+n_s},
\]

because \((1+n_s+g)^2-4g(1+n_s)=(1+n_s-g)^2\). Equality holds at \(R_s=Z_0/(1+n_s)\). For \(n_s=2\) the limit is 0.333 at 125.6 Ω. A substrate with a reflecting back face needs its own calculation.

**Oblique light.** At angle \(\theta\), with \(E\) parallel to the film (s polarization), the tangential magnetic field in vacuum is \(\pm\cos\theta\,E/Z_0\). The second matching equation becomes \(\cos\theta(1-r)=(\cos\theta+y)t\), which is the old one with \(y\) replaced by \(y/\cos\theta\). A sheet matched at normal incidence absorbs 0.4974 at 30°.

## A terahertz absorber of doped TiO2

Donor-doped anatase TiO2 is a transparent conductor, so it can absorb at 1 THz while passing visible light. The inputs are rough typical values: carrier density \(10^{21}\ \mathrm{cm^{-3}}\), mobility \(\mu=20\ \mathrm{cm^2/Vs}\), masses 0.4 in the plane and 3.2 along the c axis in electron masses, and in-plane lattice permittivity 40. The c axis is normal to the film and the temperature is 300 K.

The resistivity is \(1/(Ne\mu)=3.12\times10^{-4}\ \Omega\,\mathrm{cm}\), with \(N\) the carrier density. The thickness for a match is

\[
d=\frac{3.12\times10^{-4}\ \Omega\,\mathrm{cm}}{188.4\ \Omega}
=1.66\times10^{-6}\ \mathrm{cm}=16.6\ \mathrm{nm}.
\]

The vacuum wavelength is 300 µm, so \(k_0d=3.47\times10^{-4}\). The skin depth is 889 nm, and \(d/\delta=0.0186=\sqrt{k_0d}\), as derived. With \(|n|k_0d=0.026\) the sheet condition applies.

The scattering time is \(\tau=\mu m/e=4.55\) fs for the in-plane mass, so \(\omega\tau=0.0286\). Inertia adds about \(2\times0.0286=0.057\) to \(\mathrm{Im}\,y\), and the lattice subtracts \(39\times3.47\times10^{-4}=0.0135\). The sum is \(y=1.998+0.044i\). By the bound formula the loss of absorption is about \(0.044^2/32=6\times10^{-5}\), in line with the full-slab value \(A=0.49994\).

At fixed resistivity and 1 THz, the full slab gives:

| d (nm) | R_s (Ω) | R | T | A |
|---|---|---|---|---|
| 4.0 | 780 | 0.038 | 0.649 | 0.313 |
| 8.0 | 390 | 0.106 | 0.455 | 0.439 |
| 16.6 | 188 | 0.250 | 0.250 | 0.500 |
| 32.0 | 98 | 0.434 | 0.116 | 0.450 |
| 64.0 | 49 | 0.631 | 0.042 | 0.327 |

From 16.6 nm to the end of the table a thicker film absorbs less, because the added current reflects more of the wave. This trend does not continue without limit: once the film is thicker than the skin depth, the absorption levels off at a few per cent.

At 550 nm the slab solution for the 16.6 nm film, with background permittivity 6, gives \(R=0.135\), \(T=0.858\) and \(A=0.007\). Here \(\omega\tau=15.6\), and the real part of the Drude conductivity, \(\sigma/(1+\omega^2\tau^2)\), is lower than at dc by a factor of about 240. The 0.007 is the Drude free-carrier part alone, and a rough one, since the photon energy of 2.25 eV is about five times the Fermi energy found below; defect and interband absorption are left out, as are lattice losses at 1 THz.

## What the model neglects in this film

**Degeneracy.** For one ellipsoidal band the Fermi energy is \(E_F=\hbar^2(3\pi^2N)^{2/3}/(2m_d)\), with \(m_d=(m_\perp^2m_c)^{1/3}\) formed from the in-plane mass \(m_\perp\) and the c-axis mass \(m_c\). It is 0.456 eV, or 17.6 \(k_BT\). At this density the ellipsoid extends almost to the zone boundary along the c axis, so the parabolic band gives only an estimate. The gas is degenerate, and \(N\) is taken as independent of temperature.

**Surface scattering.** The mean free path along the normal is \(\ell=\tau\sqrt{2E_F/m_c}=1.02\) nm. Scale the ellipsoid to a sphere, and let \(c\) be the cosine of an electron's direction to the normal. An electron that left a diffuse face lacks a fraction \(e^{-z/(\ell c)}\) of its drift at depth \(z\). For \(d\gg\ell\) the average over depth is \(\ell c/d\). The weight of each direction in the current is \(\tfrac32(1-c^2)\), so the conductivity falls by the fraction

\[
\frac{3\ell}{2d}\int_0^1c(1-c^2)\,dc=\frac{3\ell}{8d}\approx0.023 .
\]

This raises \(R_s\) to 192.8 Ω and leaves \(A=0.4999\).

**Depletion.** A layer of width \(W\) emptied of carriers has the field \(eN(W-z)/\varepsilon\) and the potential drop \(eNW^2/(2\varepsilon)\), with \(\varepsilon\) the absolute permittivity along the normal. For an assumed band bending of 0.5 V and relative permittivity 25, \(W=1.18\) nm. Two such faces reduce the conducting thickness to 14.2 nm and raise \(R_s\) to about 220 Ω, with \(A=0.497\). This is an upper estimate for the assumed band bending. A barrier of 0.5 V counted from the Fermi level would mean a bending near 0.96 V and a larger loss, about 230 Ω. The potential drop barely exceeds \(E_F/e\), so most of the layer is only partly emptied and less charge is missing than assumed. The surface field \(eNW/\varepsilon\) would be about 8.5 MV/cm, where a constant permittivity is also doubtful.

**Temperature.** If the mobility varies as \(1/T\), warming to 350 K also gives about 220 Ω and \(A=0.497\). Multiplying the three resistance factors gives 262 Ω and \(A=0.487\). The combined rise of 39 % in \(R_s\) costs under 3 % of the absorption, relative to one half.

**Orientation.** This effect is large. If the c axis lies in the plane and \(E\) points along it, the same scattering time gives a resistance \(3.2/0.4=8\) times higher. At 1507 Ω the film absorbs 0.20.

## The real case and the choice of thickness

A resistivity of a few \(10^{-4}\ \Omega\,\mathrm{cm}\) is representative of good doped anatase films at room temperature. A free-standing film of 17 nm is not typical: such films are usually grown on a substrate and are often thicker, and a very thin one may have a lower mobility than assumed here. A substrate breaks the assumption of vacuum on both sides. For light from the vacuum side, a support of index 2, a round value, lowers the limit from 0.50 to 0.33 and moves the best resistance to 125.6 Ω, provided that no light returns from its back face. The crystals on which c-axis films are usually grown have higher terahertz indices, roughly 5 for LaAlO3 and above 15 for SrTiO3. For these the formula for a real index gives limits near 0.17 and 0.06 or less. A lossless parallel-sided support with vacuum behind it behaves differently for coherent light, however thick it is. At a whole number of half-wavelengths it acts like vacuum, and the limit is again 0.50. At an odd number of quarter-wavelengths it acts like a half-space of index \(2^2=4\), and the limit is 0.20.

For a uniform film in vacuum with \(\omega\tau\ll1\), the thickness should be set from the sheet resistance measured on the finished film at its working temperature, not from a bulk resistivity. Depletion and surface scattering both raise \(R_s\), so the matched film is somewhat thicker than 16.6 nm. In a field solver the film then enters as the jump \(\Delta H=-yE/Z_0\). Further digits are in the numerical output below.

## Numbers as computed

```
Vacuum impedance Z0: 376.73 ohm
Half of Z0: 188.37 ohm
Best sheet resistance found by search: 188.37 ohm
Largest absorption found by search: 0.50000
Reflection, transmission there: 0.2500, 0.2500
Absorption >= 0.45 from 97.9 to 362.6 ohm
Two-sided even, odd absorption: 1.0000, 0.0000
Error ratio on halving thickness: 3.998
Thick layer (eps=1+0.2i, 5 wavelengths) absorption: 0.9956
Best absorption at omega*tau = 1: 0.4142
Best on substrate of index 2: 0.3333 at 125.6 ohm
TiO2 film, rough typical inputs:
Carrier density: 1.0e+21 cm^-3
Mobility: 20 cm2/Vs
Masses in plane, along c: 0.4, 3.2 m_e
Permittivity in plane, along c: 40, 25
Visible background permittivity: 6
Frequency: 1.0 THz; temperature: 300 K
Vacuum wavelength: 299.8 um
Resistivity: 3.121e-04 ohm cm
Thickness for Z0/2: 16.57 nm
Skin depth: 889 nm
k0*d: 3.472e-04; |n|*k0*d: 0.0263
d/skin depth: 0.0186
Scattering time: 4.55 fs; omega*tau: 0.0286
Full y: 1.9984 +0.0436 i
Full-slab absorption at 1 THz: 0.49994
Full slab at 1 THz: d (nm), Rs (ohm), R, T, A
    4.0   780.2 0.0378 0.6491 0.3132
    8.0   390.1 0.1060 0.4550 0.4390
   16.6   188.4 0.2499 0.2502 0.4999
   32.0    97.5 0.4340 0.1165 0.4495
   64.0    48.8 0.6309 0.0423 0.3268
At 550 nm: R 0.1349, T 0.8584, A 0.0067
omega*tau at 550 nm: 15.6
Fermi energy: 0.456 eV
Fermi energy / kT: 17.6
Neglected effects: changed Rs (ohm) and absorption
Mean free path along c: 1.02 nm
Surface scattering: 192.8, 0.4999
Depletion per face at 0.5 V: 1.18 nm
Depletion, two faces: 219.5, 0.4971
Warm film, 350 K: 219.8, 0.4970
These three together: 262.1, 0.4866
Field along heavy axis: 1507, 0.1975
Absorption at 30 degrees, s polarization: 0.4974
```
